# Why BaTiO3 film phase boundaries depend on the Landau parameter set: a program that tests the result

```python
# Claim under test: in a clamped single-domain BaTiO3 film the continuous
# paraelectric boundaries depend only on the film's quadratic coefficients,
# while boundaries between ferroelectric phases also need the higher ones and,
# at the misfit strains of +-0.1 % used here, spread more in temperature among
# three Landau parameter sets. At stronger compression the order can reverse:
# near -0.2 % the p-c line spreads more than the lower limit of c.
# P1,P2 in plane, P3 out of plane (C/m2); um = misfit strain; T in K; SI units.
# a.. = stress-free Landau coefficients, Q = electrostriction, s = compliance.
# Phases: p (P=0), c (P3), a (P1), aa (P1=P2), r (P1=P2,P3), ac (P1,P3), m (other).
# The Landau sets are rough, rounded values of the kinds in published use.
import itertools
import numpy as np
from scipy.optimize import brentq
from scipy.constants import epsilon_0

# order: a1 a11 a12 a111 a112 a123 a1111 a1112 a1122 a1123
SETS = {
    "A": lambda T: [3.34e5*(T-381), 4.69e6*(T-393)-2.02e8, 3.23e8,
                    -5.52e7*(T-393)+2.76e9, 4.47e9, 4.91e9, 0., 0., 0., 0.],
    "B": lambda T: [4.124e5*(T-388), -2.097e8, 7.974e8, 1.294e9, -1.950e9,
                    -2.500e9, 3.863e10, 2.529e10, 1.637e10, 1.367e10],
    "C": lambda T: [3.61e5*(T-391), -1.83e9+4e6*T, -2.24e9+6.7e6*T,
                    1.39e10-3.2e7*T, -2.2e9, 5.51e10,
                    4.84e10, 2.53e11, 2.80e11, 9.35e10],
}
# order: Q11 Q12 Q44 s11 s12 s44
EM = (0.11, -0.043, 0.059, 8.3e-12, -2.7e-12, 9.24e-12)
EM_ALT = (0.10, -0.034, 0.029, 9.07e-12, -3.19e-12, 8.2e-12)
ROOM = 298.0


def film(L, um, em):
    """Film coefficients A1 A3 A11 A33 A12 A13, then the unchanged higher ones."""
    a1, a11, a12 = L[:3]
    if em is None:                                  # stress-free bulk
        return [a1, a1, a11, a11, a12, a12] + L[3:]
    Q11, Q12, Q44, s11, s12, s44 = em
    sp, det = s11+s12, s11**2-s12**2
    qq = Q11**2+Q12**2
    return [a1-um*(Q11+Q12)/sp, a1-2*um*Q12/sp,
            a11+(qq*s11-2*Q11*Q12*s12)/(2*det), a11+Q12**2/sp,
            a12-(qq*s12-2*Q11*Q12*s11)/det+Q44**2/(2*s44),
            a12+Q12*(Q11+Q12)/sp] + L[3:]


def energy(K, x, y, z):
    """Polynomial energy density; x,y,z are squared polarization components."""
    A1, A3, A11, A33, A12, A13, b1, b2, b3, e1, e2, e3, e4 = K
    xx, yy, zz, xy = x*x, y*y, z*z, x*y
    xyz, w = xy*z, x+y
    return (A1*w + A3*z + A11*(xx+yy) + A33*zz + A12*xy + A13*w*z
            + b1*(xx*x+yy*y+zz*z) + b2*(xx*(y+z)+yy*(x+z)+zz*w) + b3*xyz
            + e1*(xx*xx+yy*yy+zz*zz)
            + e2*(xx*x*(y+z)+yy*y*(x+z)+zz*z*w)
            + e3*(xx*yy+yy*zz+zz*xx) + e4*xyz*(w+z))


def energy_from_definition(L, um, em, P):
    """Landau energy plus elastic energy minimised over the free strains."""
    Q11, Q12, Q44, s11, s12, s44 = em
    S = np.diag([s11]*3+[s44]*3)
    for i, j in itertools.permutations(range(3), 2):
        S[i, j] = s12
    C = np.linalg.inv(S)
    q = np.array(P)**2
    spont = np.r_[Q12*q.sum()+(Q11-Q12)*q,
                  Q44*P[1]*P[2], Q44*P[0]*P[2], Q44*P[0]*P[1]]
    fixed, free = [0, 1, 5], [2, 3, 4]
    v = np.zeros(6)
    v[fixed] = np.array([um, um, 0.0])-spont[fixed]
    v[free] = -np.linalg.solve(C[np.ix_(free, free)],
                               C[np.ix_(free, fixed)] @ v[fixed])
    return energy(film(L, 0, None), *q) + 0.5*v @ C @ v


OFFSETS = np.array(sorted(itertools.product((-1, 0, 1), repeat=3),
                          key=lambda o: sum(map(abs, o))), float)
SEEDS = np.array([[0, 0, 0], [0, 0, .26], [.26, 0, 0], [.2, .2, 0],
                  [.15, .15, .15], [.2, 0, .2], [.1, .1, .22], [.2, .2, .08]])


def global_minimum(K, n):
    """Pattern search from several seeds, for n parameter points at once."""
    K = [np.broadcast_to(np.asarray(k, float), (n,))[:, None, None] for k in K]
    P = np.tile(SEEDS, (n, 1, 1))
    h = np.full(P.shape[:2], 0.03)
    for _ in range(75):
        trial = P[:, :, None, :]+h[:, :, None, None]*OFFSETS
        sq = trial**2
        E = energy(K, sq[..., 0], sq[..., 1], sq[..., 2])
        j = E.argmin(axis=2)
        P = P+h[:, :, None]*OFFSETS[j]
        h = np.where(j == 0, h/2, h)
    E = E.min(axis=2)
    best = E.argmin(axis=1)
    rows = np.arange(n)
    return np.abs(P[rows, best]), E[rows, best]


def label(P):
    on = P > 0.005
    inplane = int(on[0])+int(on[1])
    if inplane == 0:
        return "c" if on[2] else "p"
    if inplane == 1:
        return "ac" if on[2] else "a"
    if abs(P[0]-P[1]) > 0.005:
        return "m"
    return "r" if on[2] else "aa"


def mixed(quad, high, T):
    return [SETS[quad](T)[0]]+SETS[high](T)[1:]


def cooling(quad, high, um, em=EM):
    """Upper and lower temperature limits of the first ferroelectric phase."""
    T = np.arange(436.0, 199.0, -1.0)
    P, _ = global_minimum(film(mixed(quad, high, T), um, em), len(T))
    names = [label(p) for p in P]
    change = [i for i in range(len(T)-1) if names[i] != names[i+1]]
    assert names[0] == "p" and len(change) >= 2
    assert names[change[0]+1] == ("c" if um < 0 else "aa")
    return T[change[0]]-0.5, T[change[1]]-0.5, names[change[1]+1]


def one_phase_state(K, phase):
    """Squared component and half the curvature towards the missing component."""
    A1, A3, A11, A33, A12, A13, b1, b2, b3, e1, e2, e3, e4 = K
    if phase == "c":
        poly = [e1, b1, A33, A3, 0.0]
    else:
        poly = [2*e1+2*e2+e3, 2*b1+2*b2, 2*A11+A12, 2*A1, 0.0]
    roots = np.roots(np.polyder(np.array(poly, float)))
    good = [r.real for r in roots if abs(r.imag) < 1e-10 and r.real > 0]
    q = min(good, key=lambda r: np.polyval(poly, r))
    if phase == "c":
        return q, A1+A13*q+b2*q**2+e2*q**3
    return q, A3+2*A13*q+(2*b2+b3)*q**2+(2*e2+2*e4)*q**3


def spread(values):
    return max(values)-min(values)


# film polynomial against direct minimisation over strains
rng = np.random.default_rng(4)
for name in SETS:
    for _ in range(5):
        P, um = rng.uniform(-0.3, 0.3, 3), rng.uniform(-0.01, 0.01)
        direct = energy_from_definition(SETS[name](ROOM), um, EM, P)
        poly = energy(film(SETS[name](ROOM), um, EM), *(P**2))
        poly += um**2/(EM[3]+EM[4])
        assert abs(direct-poly) < 1e-8*(1e6+abs(direct))

print("Q11,Q12,Q44 (m4/C2):", *EM[:3])
print("s11,s12,s44 (1e-12/Pa):", *[round(v*1e12, 2) for v in EM[3:]])
print("Coefficients at 298 K: a11,a12 in 1e8; a111,a112,a123 in 1e9;")
print(" a1111,a1112,a1122,a1123 in 1e10 (SI)")
theta, slope = {}, {}
for name, f in SETS.items():
    slope[name] = f(1.0)[0]-f(0.0)[0]
    theta[name] = -f(0.0)[0]/slope[name]
    L = f(ROOM)
    print(f"{name}: a0={slope[name]/1e5:.3f}e5 J m/(C2 K), theta={theta[name]:.0f} K")
    print("  ", *[f"{v/1e8:.2f}" for v in L[1:3]], "|",
          *[f"{v/1e9:.2f}" for v in L[3:6]], "|",
          *[f"{v/1e10:.2f}" for v in L[6:]])

# all sets must reproduce the bulk sequence
for name in SETS:
    T = np.arange(436.0, 149.0, -1.0)
    P, _ = global_minimum(film(SETS[name](T), 0.0, None), len(T))
    count = (P > 0.005).sum(axis=1)
    bulk = []
    for k in range(3):
        i = int(np.argmax(count > k))
        assert count[i] == k+1 and count[i-1] == k
        bulk.append(T[i]+0.5)
    assert 385 < bulk[0] < 410 and 270 < bulk[1] < 295 and 170 < bulk[2] < 215
    print(f"{name} bulk transitions (K, +-0.5):", *bulk)

# leading-order stability limit of c near the meeting point of the lines
for name in SETS:
    L = SETS[name](theta[name])
    K = film(L, 0.0, EM)
    A33, A13 = K[3], K[5]
    assert A33 > 0 and 2*K[2]+K[4] > 0
    ratio = A13/(2*A33)
    g1, g3 = (EM[0]+EM[1])/(EM[3]+EM[4]), 2*EM[1]/(EM[3]+EM[4])
    A3 = -1e3
    um = (A3-ratio*A3)/(g1-g3)
    L2 = [A3+um*g3]+L[1:]
    P3, d = np.sqrt(-A3/(2*A33)), 1e-5
    curv = (energy_from_definition(L2, um, EM, [d, 0, P3])
            - energy_from_definition(L2, um, EM, [0, 0, P3]))/d**2
    assert abs(curv) < 0.01*abs(A3)
    print(f"{name} at theta: a11={L[1]/1e8:.2f}, clamping=+{(A33-L[1])/1e8:.2f},"
          f" A33={A33/1e8:.2f} (1e8 SI), A13/(2 A33)={ratio:.2f}")

# transition temperatures at fixed misfit strain (scan values +-0.5 K, so the
# spreads printed below carry up to +-1 K; the formulas put p-aa at 7.3 K)
result = {}
for um, phase in ((-0.001, "c"), (0.001, "aa")):
    for name in SETS:
        hi, lo, nxt = cooling(name, name, um)
        result[name, phase] = (hi, lo)
        g = 2*EM[1] if phase == "c" else EM[0]+EM[1]
        formula = theta[name]+um*g/(EM[3]+EM[4])/slope[name]
        assert abs(hi-formula) < 1.0

        def half_curvature(T):
            return one_phase_state(film(SETS[name](T), um, EM), phase)[1]
        limit = brentq(half_curvature, 250.0, 410.0)
        q, _ = one_phase_state(film(SETS[name](limit), um, EM), phase)
        r, d = np.sqrt(q), 1e-3
        base = [0, 0, r] if phase == "c" else [r, r, 0]
        moved = [d, 0, r] if phase == "c" else [r, r, d]
        L = SETS[name](limit)
        curv = (energy_from_definition(L, um, EM, moved)
                - energy_from_definition(L, um, EM, base))/d**2
        assert abs(curv) < 1e4           # against coefficients of order 1e7
        assert lo > limit-1.0            # no stable phase below its limit
        print(f"{name} um={100*um:+.1f}%: p-{phase} {formula:.1f} K (scan {hi}),"
              f" {phase}-{nxt} {lo} K, stability limit {limit:.1f} K")

for um, phase in ((-0.001, "c"), (0.001, "aa")):
    para = spread([result[n, phase][0] for n in SETS])
    ferro = spread([result[n, phase][1] for n in SETS])
    assert ferro > para
    same_quad = [cooling("B", n, um) for n in SETS]
    same_high = [cooling(n, "B", um) for n in SETS]
    p_q, f_q = (spread([v[i] for v in same_quad]) for i in (0, 1))
    p_h, f_h = (spread([v[i] for v in same_high]) for i in (0, 1))
    assert p_q <= 1.0 and f_q > 5.0
    print(f"Spread um={100*um:+.1f}% (K): para {para:.0f}, ferro {ferro:.0f}")
    print(f"  common quadratic (B): para {p_q:.0f}, ferro {f_q:.0f};"
          f" common higher (B): para {p_h:.0f}, ferro {f_h:.0f}")

# boundary strains at fixed temperature (298 K edges: grid error +-0.0025 %)
strains = np.arange(-80, 81)*5e-5
c_edge, aa_edge, pc, paa = [], [], [], []
for name in SETS:
    P, _ = global_minimum(film(SETS[name](ROOM), strains, EM), len(strains))
    names = [label(p) for p in P]
    assert names[0] == "c" and names[-1] == "aa"
    i = next(k for k, v in enumerate(names) if v != "c")
    j = max(k for k, v in enumerate(names) if v != "aa")
    c_edge.append(100*(strains[i]-2.5e-5))
    aa_edge.append(100*(strains[j]+2.5e-5))
    a1 = SETS[name](420.0)[0]
    pc.append(100*a1*(EM[3]+EM[4])/(2*EM[1]))
    paa.append(100*a1*(EM[3]+EM[4])/(EM[0]+EM[1]))
    order = [k for k, _ in itertools.groupby(names)]
    print(f"{name} 298 K: c ends {c_edge[-1]:.4f}%, aa starts {aa_edge[-1]:.4f}%,"
          f" order {'-'.join(order)}")
    print(f"   420 K: p-c {pc[-1]:.4f}%, p-aa {paa[-1]:.4f}%")
assert spread(aa_edge) > max(spread(pc), spread(paa))
print(f"Strain spread (%): c edge {spread(c_edge):.3f}, aa edge {spread(aa_edge):.3f},"
      f" p-c {spread(pc):.3f}, p-aa {spread(paa):.3f}")

# stress-free c film has the transverse curvature of bulk tetragonal material
for name in SETS:
    L = SETS[name](ROOM)
    q, bulk_curv = one_phase_state(film(L, 0.0, None), "c")
    um0 = EM[1]*q
    qf, film_curv = one_phase_state(film(L, um0, EM), "c")
    assert abs(qf-q) < 1e-8 and abs(film_curv/bulk_curv-1) < 1e-6
    print(f"{name} bulk tetragonal 298 K: Ps={100*np.sqrt(q):.1f} uC/cm2,"
          f" um={100*um0:.3f}%, chi_a={1/(2*epsilon_0*bulk_curv):.0f}")

# sizes of neglected effects
print("Other Q11,Q12,Q44:", *EM_ALT[:3], "; s (1e-12/Pa):",
      *[round(v*1e12, 2) for v in EM_ALT[3:]])
for um in (-0.001, 0.001):
    hi, lo, nxt = cooling("B", "B", um, EM_ALT)
    print(f"  B with these, um={100*um:+.1f}%: para {hi} K, ferro {lo} K (to {nxt})")
expansion, interval = 3e-6, 100.0
print(f"Thermal misfit {expansion:.0e}/K over {interval:.0f} K:"
      f" {100*expansion*interval:.3f}% strain")
screening, thickness = 1e-11, 1e-7
shift = screening/(epsilon_0*thickness)/slope["B"]
print(f"Screening length {screening*1e9:.2f} nm per electrode, film"
      f" {thickness*1e9:.0f} nm: p-c lowered {shift:.0f} K (B)")
L = SETS["B"](ROOM)
Kf = film(L, 0.0, EM)
Pf, Ef = global_minimum(Kf, 1)
_, Eb = global_minimum(film(L, 0.0, None), 1)
qc, _ = one_phase_state(Kf, "c")
gap = energy(Kf, 0.0, 0.0, qc)-Ef[0]
assert Ef[0] > Eb[0] and gap >= -1.0
print(f"B, 298 K, um=0: phase {label(Pf[0])}, below c by {gap/1e3:.0f} kJ/m3;")
print(f"  domains could release at most {(Ef[0]-Eb[0])/1e3:.0f} kJ/m3")
print("PASS")
```

Output:

```
Q11,Q12,Q44 (m4/C2): 0.11 -0.043 0.059
s11,s12,s44 (1e-12/Pa): 8.3 -2.7 9.24
Coefficients at 298 K: a11,a12 in 1e8; a111,a112,a123 in 1e9;
 a1111,a1112,a1122,a1123 in 1e10 (SI)
A: a0=3.340e5 J m/(C2 K), theta=381 K
   -6.48 3.23 | 8.00 4.47 4.91 | 0.00 0.00 0.00 0.00
B: a0=4.124e5 J m/(C2 K), theta=388 K
   -2.10 7.97 | 1.29 -1.95 -2.50 | 3.86 2.53 1.64 1.37
C: a0=3.610e5 J m/(C2 K), theta=391 K
   -6.38 -2.43 | 4.36 -2.20 55.10 | 4.84 25.30 28.00 9.35
A bulk transitions (K, +-0.5): 392.5 282.5 201.5
B bulk transitions (K, +-0.5): 397.5 281.5 202.5
C bulk transitions (K, +-0.5): 403.5 284.5 187.5
A at theta: a11=-2.58, clamping=+3.30, A33=0.72 (1e8 SI), A13/(2 A33)=-1.33
B at theta: a11=-2.10, clamping=+3.30, A33=1.20 (1e8 SI), A13/(2 A33)=1.17
C at theta: a11=-2.66, clamping=+3.30, A33=0.64 (1e8 SI), A13/(2 A33)=-1.05
A um=-0.1%: p-c 427.0 K (scan 426.5), c-r 341.5 K, stability limit 341.5 K
B um=-0.1%: p-c 425.2 K (scan 425.5), c-r 329.5 K, stability limit 329.4 K
C um=-0.1%: p-c 433.5 K (scan 433.5), c-ac 349.5 K, stability limit 349.4 K
A um=+0.1%: p-aa 416.8 K (scan 416.5), aa-r 339.5 K, stability limit 339.3 K
B um=+0.1%: p-aa 417.0 K (scan 416.5), aa-r 322.5 K, stability limit 322.4 K
C um=+0.1%: p-aa 424.1 K (scan 424.5), aa-r 287.5 K, stability limit 275.0 K
Spread um=-0.1% (K): para 8, ferro 20
  common quadratic (B): para 0, ferro 27; common higher (B): para 8, ferro 21
Spread um=+0.1% (K): para 8, ferro 52
  common quadratic (B): para 0, ferro 63; common higher (B): para 8, ferro 22
A 298 K: c ends -0.1825%, aa starts 0.1575%, order c-r-aa
   420 K: p-c -0.0848%, p-aa 0.1089%
B 298 K: c ends -0.1775%, aa starts 0.1475%, order c-r-aa
   420 K: p-c -0.0859%, p-aa 0.1103%
C 298 K: c ends -0.2075%, aa starts 0.0875%, order c-ac-r-aa
   420 K: p-c -0.0682%, p-aa 0.0875%
Strain spread (%): c edge 0.030, aa edge 0.070, p-c 0.018, p-aa 0.023
A bulk tetragonal 298 K: Ps=26.5 uC/cm2, um=-0.302%, chi_a=3298
B bulk tetragonal 298 K: Ps=26.0 uC/cm2, um=-0.291%, chi_a=3600
C bulk tetragonal 298 K: Ps=26.0 uC/cm2, um=-0.291%, chi_a=3093
Other Q11,Q12,Q44: 0.1 -0.034 0.029 ; s (1e-12/Pa): 9.07 -3.19 8.2
  B with these, um=-0.1%: para 416.5 K, ferro 303.5 K (to r)
  B with these, um=+0.1%: para 415.5 K, ferro 310.5 K (to r)
Thermal misfit 3e-06/K over 100 K: 0.030% strain
Screening length 0.01 nm per electrode, film 100 nm: p-c lowered 27 K (B)
B, 298 K, um=0: phase r, below c by 536 kJ/m3;
  domains could release at most 569 kJ/m3
PASS
```
